Channel-length limit on frequency in split capacitance-voltage measurement

A silicon transistor with a channel 100 µm long is given a mobility of 300 cm²/Vs in a calculation. Its mobility is then extracted, as in the laboratory, from the dc channel conductance and the charge found by integrating a gate-to-channel capacitance curve. At an electron density of 5×10¹¹ cm⁻², a capacitance measured at 10 kHz gives 300.3 cm²/Vs, but one measured at 1 MHz gives about 1060 cm²/Vs. The conductance is the same in both cases. What has changed is the charge that the capacitance measurement sees, because the changing charge of the whole channel must be supplied and withdrawn through the contacts within each cycle. No single electron has to make the whole journey: for a small enough signal, a slight shift of all of them will do.

In the split measurement a small ac voltage is applied to the gate. Source and drain are tied together at ac ground, and the current is sensed there. The body is grounded separately, so its current is not counted. Let the channel have length L and width W, with x running from source to drain. Let Q be the magnitude of the electron charge per area, μ the mobility, and V(x,t) the electron quasi-Fermi potential, measured from the grounded contacts. With electrons in local equilibrium across the thin inversion layer, Q is a function of the gate voltage Vg and of V. Two capacitances per area follow:

C_gc = ∂Q/∂Vg,  C_cc = −∂Q/∂V.

The first is the quantity sought. The second says how much electron charge leaves when the local channel potential rises. They differ because the channel is coupled to the body as well as to the gate.

Electrons move towards higher potential. The flux of electron charge, counted as a positive magnitude per unit width, is μQ ∂V/∂x, which contains both drift and diffusion. With no leakage, trapping or generation, conservation of charge reads

∂Q/∂t = −∂/∂x (μQ ∂V/∂x).

There is no dc drain bias, so V is zero before the ac signal is applied. Write σ = μQ for the dc sheet conductance, and let v_g, v and δQ be complex amplitudes with time factor exp(jωt). The ac change of μQ multiplies ∂v/∂x, itself an ac quantity, and their product is of second order. A density-dependent mobility therefore enters only through the dc value of σ. To first order,

jω δQ = −σ v″,  δQ = C_gc v_g − C_cc v.

Substituting the second relation into the first gives

σ v″ = jω(C_cc v − C_gc v_g).

Define

D* = σ/C_cc = μQ/C_cc,  k² = jω/D*,  v∞ = (C_gc/C_cc) v_g.

The equation becomes v″ = k²(v − v∞). With the gate voltage held fixed, it is a diffusion equation for the channel potential, and D* is its diffusivity. The value v∞ is what the channel would take if no electrons could reach it, since then δQ = 0.

Ideal contacts impose v(0) = v(L) = 0. The solution must be symmetric about the middle, so

v = v∞ [1 − cosh k(x − L/2)/cosh(kL/2)].

Since δQ = C_cc(v∞ − v) and C_cc v∞ = C_gc v_g,

δQ = C_gc v_g cosh k(x − L/2)/cosh(kL/2).

The integral of the numerator over the channel is (2/k) sinh(kL/2). Electrons entering the channel are a conventional current leaving through source and drain, so the sensed current is jωW∫δQ dx. Dividing it by v_g gives the admittance

Y = jω C_gc W L F,  F = tanh(z)/z,

where

z = kL/2 = ½√(jθ),  θ = ωL²/D*.

All dependence on length and frequency in F is through θ. In parallel mode the measured capacitance is Im(Y)/ω, which is C_gc W L times Re F. To separate the parts of F, put s = √(θ/2). Because √j = (1 + j)/√2, z = (1 + j)s/2, and the hyperbolic tangent of this argument is

tanh z = (sinh s + j sin s)/(cosh s + cos s).

Multiplication by 1/z = (1 − j)/s yields

Re F = (sinh s + sin s)/[s(cosh s + cos s)],
Im F = −(sinh s − sin s)/[s(cosh s + cos s)].

A usable frequency needs a criterion. Let ε be the allowed loss of parallel capacitance relative to C_gc W L, and let θ_ε solve 1 − Re F = ε. For this definition to be unambiguous, Re F must fall steadily, which the standing modes of the channel show. Expand v in functions sin(pπx/L), which vanish at both contacts. The constant v∞ has coefficients 4v∞/(πp) for odd p and none for even p. If b_p is the coefficient of v, the differential equation gives

−(pπ/L)² b_p = k² b_p − k² · 4v∞/(πp).

Solving for b_p and subtracting it from the coefficient of v∞ leaves, for v∞ − v,

[4v∞/(πp)] / [1 + jθ/(π²p²)],

where k²L² = jθ was used. The average of an odd mode over the channel is 2/(πp). F is the average of (v∞ − v)/v∞, so

F = Σ [8/(π²p²)] / [1 + jθ/(π²p²)], p = 1, 3, 5, …

The real part of each term is its weight divided by 1 + θ²/(π²p²)². Every term falls as θ grows, and the sum runs from 1 to 0. There is therefore one θ_ε for each ε between 0 and 1, and

f_max = θ_ε D*/(2πL²).

At fixed bias and fixed ε this is an inverse-square law within the model, not an approximation for small loss. One factor L comes from the resistance of the path, the other from the capacitance to be charged through it. The width cancels, provided the resistance of the gate electrode is negligible, so that v_g is the same over the whole channel.

The size of θ_ε for small loss follows from tanh z = z − z³/3 + 2z⁵/15 − …. Since z² = jθ/4 and z⁴ = −θ²/16,

F = 1 − z²/3 + 2z⁴/15 − … = 1 − jθ/12 − θ²/120 + …

Thus θ_ε ≈ √(120ε). For ε = 1 % this gives 1.095, while a numerical root of the full condition is 1.102. The term in jθ/12 is a parallel conductance. It appears at first order in frequency relative to ωC_gc W L, before the capacitance has lost much.

At the other extreme, θ ≫ 1, tanh z tends to 1 and Re F tends to 1/s. The total measured capacitance becomes

C_gc W √(2D*/ω).

It no longer depends on L. The signal decays from each contact over a distance √(2D*/ω), and the middle of the channel does not take part.

Tying both ends matters as well. If the drain is left open, no flux passes x = L. The channel then behaves as one half of a tied channel of length 2L, whose midpoint also carries no flux. Its usable frequency is four times lower.

The bias dependence is contained in D*. In weak inversion the electrons are too few to alter the surface potential, and Q varies as exp(−V/φt), with φt = kT/q. Hence C_cc = Q/φt and

D* → μφt.

This is the ordinary diffusion constant of the electrons. In strong inversion the surface potential ψ is nearly pinned at V plus a constant. The charge balance C_ox(Vg − ψ) = Q + Q_d(ψ), with Q_d the depletion charge and C_d = dQ_d/dψ, then gives C_gc ≈ C_ox and C_cc ≈ C_ox + C_d. The second value contains C_d because raising the channel potential also widens the depletion layer. Therefore

D* ≈ μQ/(C_ox + C_d),

which grows with the electron charge.

For numbers, take silicon at 300 K with 5 nm of SiO₂, acceptor density N_A = 10¹⁷ cm⁻³, intrinsic density n_i = 10¹⁰ cm⁻³ and constant mobility 300 cm²/Vs. The relative permittivities are 11.7 and 3.9, so C_ox = 0.691 µF/cm². Gate voltage is counted from flat band. The electron density at the surface is taken as N_A exp[(ψ − 2φ_F − V)/φt], with φ_F = φt ln(N_A/n_i). One integration of Poisson's equation, without the holes and a small constant, gives the first relation below. The second treats the electrons as a thin sheet at the surface:

Q + Q_d = √{2qε_s N_A [ψ + φt exp((ψ − 2φ_F − V)/φt)]},
Q_d = √(2qε_s N_A ψ).

Here ε_s is the silicon permittivity. These relations and the charge balance are solved numerically for ψ, and the two capacitances are taken as finite differences of Q. Dropping the sheet approximation and integrating the classical electron density over depth lowers D* by about 1 % at the two higher densities below. Treating the electrons quantum mechanically, with several subbands and Fermi–Dirac occupation, raises D* by 4 to 5 % at the two higher densities below, for the same mobility.

At n = 5×10¹² cm⁻² the result is Q = 0.801 µC/cm², C_gc = 0.662 µF/cm² and C_cc = 0.752 µF/cm². Then

D* = 300 × 0.801/0.752 ≈ 320 cm²/s.

For L = 100 µm = 0.01 cm and a 1 % loss,

f_max = 1.102 × 320/(2π × 10⁻⁴) s⁻¹ ≈ 560 kHz.

With L = 10 µm at the same bias it is 56 MHz. The strong-inversion estimate gives D* = 308 cm²/s, some 4 % low, because ψ is not fully pinned: when V rises, ψ rises by slightly less, so C_cc is smaller than C_ox + C_d.

At n = 5×10¹¹ cm⁻² D* is 39.5 cm²/s, and the 100 µm channel is usable to 69 kHz. At 10¹⁰ cm⁻² the values are 8.4 cm²/s and 14.7 kHz. The diffusion limit, μφt = 7.76 cm²/s, gives 13.6 kHz. A frequency that suits the upper part of the capacitance curve can thus be far too high near threshold. At 1 MHz the longest channel meeting the 1 % criterion is 75 µm at the highest of these densities and 12 µm at the lowest.

This explains the false mobility. The extraction forms

μ_app = σ/Q_app,  Q_app = ∫ C_gc Re F dVg.

Since Re F is below 1, Q_app is too small and μ_app too large. The integral was evaluated numerically from 0.5 V above flat band, where the electron charge is negligible, with σ held at its true dc value. For L = 100 µm and n = 5×10¹¹ cm⁻², μ_app is 300 cm²/Vs at 10 kHz, 328 at 100 kHz and 1060 at 1 MHz. In the last case the measurement has found 300/1060, or 28 %, of the charge. The quantum treatment mentioned above lowers the 1 MHz value by about 3 % here, and by about 1 % at 5×10¹² cm⁻².

At 5×10¹² cm⁻² the three values are 300, 303 and 379 cm²/Vs. The last is 26 % too high, although the capacitance at that bias has lost about 3 %: θ is 1.102 × 1000/560 = 1.97, and θ²/120 = 0.032. The integral carries along the charge missed at lower gate voltages. About a third of the missing charge was lost before n reached 5×10¹¹ cm⁻². A capacitance that looks nearly correct in strong inversion is therefore not enough for a correct mobility. If the 1 % criterion holds at every voltage in the sweep, the integrated charge is also low by at most 1 %. In this model 10 kHz meets that condition, lying below the diffusion limit of 13.6 kHz.

The same admittance can be read as a series resistance and capacitance. Inverting the expansion of F gives

1/F = 1 + z²/3 + (1/9 − 2/15)z⁴ + … = 1 + jθ/12 + θ²/720 + …

The series capacitance is C_gc W L(1 − θ²/720) to this order. Its loss is one sixth of the parallel-mode loss at equal θ, so for a small fixed loss the usable frequency is √6 times higher. Dividing the term jθ/12 by jωC_gc W L gives the series resistance

R_s = (C_cc/C_gc) L/(12σW).

In the strong-inversion example this is 0.095 of the end-to-end channel resistance.

The inverse-square law fails when the contacts, rather than the channel, limit the supply. Give each contact a resistance R_c and let R_ch = L/(σW). The boundary condition at the source becomes v(0) = R_c W σ v′(0). Write v = v∞[1 − A cosh k(x − L/2)]. Then v′(0) = v∞ A k sinh z, and since R_c W σ k = 2(R_c/R_ch)z,

1 − A cosh z = 2(R_c/R_ch) z A sinh z.

Solving for A and integrating the charge as before replaces F by F_c = A sinh(z)/z, or

1/F_c = z coth z + 2(R_c/R_ch) z².

For small z the channel contributes z²/3. The contact term equals it when R_c = R_ch/6. If contacts dominate, 1/F_c ≈ 1 + jθR_c/(2R_ch), and a fixed loss requires fixed θR_c/R_ch. Since θ varies as fL² and R_ch as L, f_max then varies as 1/L at fixed bias and R_c. For a rough 200 Ω µm per contact and σ = 2.40×10⁻⁴ S at n = 5×10¹² cm⁻², the two terms are equal at L = 6 × 200 × 2.40×10⁻⁴ µm = 0.29 µm. The 10 and 100 µm channels are well above this: at this bias the contacts lower their 1 % f_max by about 2 % and 0.2 %.

The chosen values are rough, and the model leaves out several effects whose sizes can be estimated. Interface traps at a rough 10¹¹ cm⁻² eV⁻¹ have a capacitance 28 % of C_cc at n = 10¹⁰ cm⁻², against 2 % at 5×10¹² cm⁻². If they follow the signal they must also be charged through the channel, so μφt is then no safe lower limit for D*. A mobility below 300 cm²/Vs near threshold would lower f_max in proportion. The signal amplitude matters there too: a nonlinear time-domain solution at n = 10¹⁰ cm⁻², with 25 mV amplitude and θ = 0.5, gives a capacitance 5 % above the small-signal value. In strong inversion, a Schrödinger–Poisson estimate with all electrons in one subband puts them on average 1.5 nm from the oxide. Treating that distance as a series capacitor gives a capacitance 5 % below the model's C_gc. At 300 K, however, higher subbands hold about 37 % of the electrons. Including them raises the distance to about 2 nm and the reduction in the same estimate to about 8 %; differentiating the charge with respect to gate voltage, with the depletion charge free to respond, gives about 6 %. The oxide field is 2.9 MV/cm, under a rough breakdown field of 10 MV/cm. If mobility falls as T^−1.5, heating to 400 K multiplies the strong-inversion f_max by 0.65 at fixed charge and capacitance.

Shortening the channel has its own cost. Gate overlap with source and drain, taken as a rough 0.3 fF/µm on each side, adds 0.09 % to the strong-inversion channel capacitance at 100 µm and 0.9 % at 10 µm. This share grows as 1/L while the transit error at fixed frequency and small θ falls as L⁴. For the present parameters a 10 µm channel meets the 1 % transit criterion at 1 MHz even at the diffusion limit, where f_max is 1.36 MHz, but its overlap capacitance should be subtracted, and in weak inversion the margin is small. At the diffusion limit a mobility below about 220 cm²/Vs removes it. The traps assumed above, if they follow the signal, leave it intact at n = 10¹⁰ cm⁻² but remove it at 3×10⁹ cm⁻².
